# Thermodynamic factor of an ideal associated liquid at equal composition

**Question**

I am working on interdiffusion in a binary liquid that contains free A, free B and an associate AB. The three species are said to mix ideally, and the formation constant in mole fractions is

\[
K=\frac{y_{AB}}{y_Ay_B}=8 .
\]

I need the thermodynamic factor where the overall composition is half A and half B. I can solve for the species fractions, but then I get stuck. If every species is ideal, its activity is its mole fraction, so shouldn't the thermodynamic factor be 1? And if it isn't, which mole fraction do I differentiate with respect to, the overall one or that of free A? I would also like to know whether I may simply multiply a tracer diffusivity by the answer.

**Answer**

The species are ideal, but the alloy described by its overall composition is not. Two kinds of fraction are in play. Let \(x\) be the overall atomic fraction of A, counting free atoms and those bound in AB, and let \(y_A,y_B,y_{AB}\) be the mole fractions of the actual species. Diffusion measurements follow \(x\), so the factor needed is

\[
\Phi=\left(\frac{\partial\ln a_A}{\partial\ln x}\right)_{T,P},
\]

where \(a_A\) is the activity of component A relative to pure liquid A. Your argument gives \(\partial\ln a_A/\partial\ln y_A=1\), which is true but is a different derivative.

**Why the activity is the free-atom fraction**

Add a small amount \(dX_A\) of A to the liquid at fixed temperature, pressure and total B. Let \(d\xi\) be the amount of AB that forms as a result. The species amounts change by

\[
dN_A=dX_A-d\xi,\qquad dN_B=-d\xi,\qquad dN_{AB}=d\xi ,
\]

so the Gibbs energy changes by

\[
dG=\mu_A\,dX_A+(\mu_{AB}-\mu_A-\mu_B)\,d\xi .
\]

Here the \(\mu_i\) are species chemical potentials. At association equilibrium the bracket vanishes. The chemical potential of component A is therefore that of free A, even though much of the A is bound. Ideal mixing of the species means \(\mu_A=\mu_A^\circ+RT\ln y_A\). In pure A there is no B to bind, so \(y_A=1\), and \(\mu_A^\circ\) is the potential of pure liquid A. Hence

\[
a_A=y_A,\qquad a_B=y_B .
\]

**The species fractions**

Take one mole of atoms and let \(n\) be the moles of AB in it. The amounts of free A, free B and AB are

\[
x-n,\qquad 1-x-n,\qquad n .
\]

Their sum is \(1-n\), because each association turns two particles into one. The mole fractions are

\[
y_A=\frac{x-n}{1-n},\qquad y_B=\frac{1-x-n}{1-n},\qquad y_{AB}=\frac{n}{1-n}.
\]

At \(x=1/2\), symmetry gives \(y_A=y_B=y\). The fractions add to one, so

\[
2y+8y^2=1,\qquad y=\frac{-2+\sqrt{4+32}}{16}=\frac14 .
\]

The other root is negative. Then \(y_{AB}=8/16=1/2\), and \(n/(1-n)=1/2\) gives \(n=1/3\). Only \(1/2-1/3=1/6\) mole of A per mole of atoms is free.

The constant refers to mole fractions. The same ratio formed from amounts per mole of atoms would be \((1/3)/(1/6)^2=12\). It differs from 8 by the factor \(1/(1-n)=3/2\), so the two definitions must not be interchanged.

**The derivative at equal composition**

From the expression for \(y_A\),

\[
\frac{d\ln y_A}{dx}=\frac{1-n'}{x-n}+\frac{n'}{1-n},\qquad n'=\frac{dn}{dx}.
\]

Exchanging A and B turns \(x\) into \(1-x\) and leaves the amount of AB unchanged. The smooth function \(n(x)\) is thus symmetric about \(x=1/2\), and \(n'=0\) there. This leaves

\[
\frac{d\ln y_A}{dx}=\frac1{1/6}=6,\qquad
\Phi=x\frac{d\ln y_A}{dx}=\frac12\times6=3 .
\]

So the thermodynamic factor is 3. The reason can be read from the amounts. Raising \(x\) by 0.01 leaves the amount of AB unchanged to first order, so the extra A stays free. It is added to a free stock of 1/6, not to the total stock of 1/2. The activity rises by about 6%, whereas in an ideal liquid without association it would rise by 2%.

**Other compositions and other constants**

The same model gives a closed formula for every \(x\) and \(K\). Putting the mole fractions into \(y_{AB}=Ky_Ay_B\) and multiplying by \((1-n)^2\) gives

\[
n(1-n)=K(x-n)(1-x-n).
\]

The product on the right expands to

\[
(x-n)(1-x-n)=x(1-x)-n+n^2=x(1-x)-n(1-n).
\]

Collecting the terms in \(n(1-n)\), we find

\[
n(1-n)=kx(1-x),\qquad k=\frac{K}{1+K}.
\]

Since \(n\) cannot exceed the smaller of \(x\) and \(1-x\), it cannot exceed 1/2. The physical root therefore satisfies

\[
1-2n=\sqrt{1-4kx(1-x)} .
\]

Differentiating the quadratic equation gives

\[
(1-2n)n'=k(1-2x).
\]

Next, let \(g\) be the Gibbs energy of mixing per mole of atoms, divided by \(RT\). In terms of the component activities,

\[
g=x\ln y_A+(1-x)\ln y_B .
\]

The Gibbs–Duhem equation at fixed \(T\) and \(P\) is

\[
x\frac{d\ln y_A}{dx}+(1-x)\frac{d\ln y_B}{dx}=0 .
\]

It removes the derivatives of the logarithms from \(g'\), so that

\[
g'=\ln y_A-\ln y_B=\ln\frac{x-n}{1-x-n}.
\]

Differentiating \(g'=\ln y_A-\ln y_B\), and using Gibbs–Duhem again to eliminate B, gives

\[
g''=\left(1+\frac{x}{1-x}\right)\frac{d\ln y_A}{dx}
=\frac1{1-x}\frac{d\ln y_A}{dx},
\]

and therefore \(\Phi=x(1-x)g''\). Now differentiate the explicit form of \(g'\):

\[
g''=\frac{1-n'}{x-n}+\frac{1+n'}{1-x-n}
=\frac{1-2n-n'(1-2x)}{(x-n)(1-x-n)} .
\]

Insert \(n'\) in the numerator. It becomes

\[
\frac{(1-2n)^2-k(1-2x)^2}{1-2n}
=\frac{1-4kx(1-x)-k+4kx(1-x)}{1-2n}
=\frac{1-k}{1-2n}.
\]

The denominator is \(x(1-x)-n(1-n)=(1-k)x(1-x)\). The factor \(1-k\) cancels, leaving

\[
\Phi=\frac1{1-2n}
=\frac1{\sqrt{1-\dfrac{4Kx(1-x)}{1+K}}} .
\]

At \(x=1/2\) this becomes \(\Phi=\sqrt{1+K}\), which is again 3 for \(K=8\). Gibbs–Duhem also shows that component B has the same factor.

The limits make sense. Without association, \(K\to0\) and \(\Phi\to1\). Near either pure component, \(x(1-x)\to0\) and again \(\Phi\to1\) at fixed finite \(K\). For very strong association away from the middle, \(\Phi\to1/|1-2x|\). At the middle it grows as \(\sqrt K\), because the free stock \(x-n=1/(2\sqrt{1+K})\) shrinks.

For \(K=8\) the factor is 2.89 at \(x=0.45\), 2.61 at 0.40, 1.99 at 0.30 and 1.21 at 0.10. The value 3 thus serves for a small composition step around the middle. A couple made from the pure components needs a composition-dependent diffusivity.

**Why the excess energy alone is not enough**

At the middle the activity coefficient is \(y_A/x=1/2\) for both components. The excess Gibbs energy per mole of atoms is therefore

\[
G^{\rm ex}=RT\ln\tfrac12=-RT\ln2 .
\]

A regular solution has \(G^{\rm ex}/RT=\omega x(1-x)\). Matching it at \(x=1/2\) requires \(\omega=-4\ln2=-2.77\). Its activity obeys \(\ln a_A=\ln x+\omega(1-x)^2\), so

\[
\Phi_{\rm reg}=1-2\omega x(1-x)=1+2\ln2=2.39 .
\]

This is about 20% below the associated-liquid value, although the two models agree in Gibbs energy at this composition. The thermodynamic factor depends on the curvature, which a single value of the energy does not fix.

**May you multiply the tracer diffusivity by 3?**

You may if the atoms move independently, as they can when associates break up and re-form quickly compared with atomic migration. Let both elements have tracer diffusivity \(D^*\), let the atomic volumes be equal, and let \(c\) be the total concentration of atoms. Neglecting correlations between the motions of different atoms,

\[
J_A=-\frac{cxD^*}{RT}\nabla\mu_A=-cD^*\Phi\nabla x,
\qquad J_B=+cD^*\Phi\nabla x .
\]

The sign of \(J_B\) is opposite because \(\nabla(1-x)=-\nabla x\). In the frame with no net flux of atoms, the flux of A is

\[
\tilde J_A=(1-x)J_A-xJ_B=-cD^*\Phi\nabla x .
\]

The interdiffusivity is then \(\tilde D=\Phi D^*\), which is Darken's equation for equal tracer diffusivities.

Now take the opposite limit. Each AB moves as a unit over many atomic steps, yet still exchanges its atoms often enough during the anneal to keep local equilibrium. Let free atoms have diffusivity \(D_f\) and associates \(D_p\), and let the species move independently of one another. Then

\[
J_A=-c\left[(x-n)D_f\nabla\ln y_A+nD_p\nabla\ln y_{AB}\right],
\]

with \(1-x-n\) and \(y_B\) in the first term for \(J_B\). In \(\tilde J_A\) the associate term carries the factor \((1-x)n-xn\), which is zero at \(x=1/2\): an AB unit brings equal amounts of both elements and does not mix them. The free atoms give

\[
J_A=-c\times\frac16\times D_f\times6\,\nabla x=-cD_f\nabla x,
\qquad J_B=+cD_f\nabla x ,
\]

so \(\tilde D=D_f\). A tracer atom, however, spends 1/3 of its time free and 2/3 bound, and over long times

\[
D^*=\tfrac13D_f+\tfrac23D_p .
\]

If free atoms and associates are equally mobile, \(\tilde D=D^*\) and the enhancement has gone, although \(\Phi\) is still 3. If associates are half as mobile, \(D^*=\tfrac23D_f\) and \(\tilde D=1.5D^*\). If associates hardly move at all, \(D^*=\tfrac13D_f\) and the full factor returns, \(\tilde D=3D^*\). What removes the enhancement is the joint motion of bound atoms, not a long lifetime by itself. Thermodynamics fixes the driving force; it does not tell you how the atoms travel.

**Numbers for a molten alloy**

Take 1100 K, \(D^*=5\times10^{-5}\ \mathrm{cm^2/s}\), an association enthalpy of \(-25\) kJ per mole of AB, and 60 s of diffusion without flow. The excess Gibbs energy is \(-RT\ln2=-6.34\) kJ per mole of atoms. Ideal mixing of the species releases no heat, so the mixing enthalpy comes from association alone: \(\tfrac13(-25)=-8.33\) kJ per mole of atoms.

With short-lived associates,

\[
\tilde D=3\times5\times10^{-5}=1.5\times10^{-4}\ \mathrm{cm^2/s},
\]

\[
2\sqrt{\tilde Dt}=2\sqrt{1.5\times10^{-4}\times60}\ \mathrm{cm}=1.9\ \mathrm{mm}.
\]

With lasting, equally mobile associates and the same \(D^*\), the diffusivity is \(5\times10^{-5}\ \mathrm{cm^2/s}\) and the length is 1.1 mm. If the associates are half as mobile, the diffusivity is \(7.5\times10^{-5}\ \mathrm{cm^2/s}\).

These inputs are round illustrative values, not data for a particular alloy. Real alloys can need other associates. In copper–magnesium, for example, the solid compounds include \(\mathrm{Mg_2Cu}\) and \(\mathrm{MgCu_2}\), so a liquid model with 1:1 associates alone is doubtful for that alloy. As a trial, keep \(K=8\) and add an ideal associate \(\mathrm{A_2B}\) with \(y_{A_2B}/(y_A^2y_B)=8\). At \(x=1/2\) its mole fraction is 0.086, and \(\Phi\) falls to 2.87, about 4% below 3.

The species may also interact beyond forming AB. Add to the Gibbs energy, per mole of atoms, the term

\[
W\,\frac{(1-2n)n}{1-n},
\]

which represents an interaction between free atoms and associates. The standard formation constant, \(\exp(-\Delta G^\circ/RT)\), is then no longer equal to the mole-fraction ratio. With the standard constant held at 8, \(W=+2\) kJ/mol gives \(\Phi=3.08\), and \(W=-2\) kJ/mol gives 2.94, while the ratio at \(x=1/2\) moves to 8.5 and 7.6. If the ratio there is kept at 8 instead, \(\Phi\) stays 3. These are trial strengths, so the shifts of 2–3% are sensitivities and not error bounds.

A change of 100 K matters more than these particular trial terms. If the association enthalpy is constant, the van 't Hoff equation gives \(K=10.5\) and \(\Phi=3.39\) at 1000 K, and \(K=6.4\) and \(\Phi=2.71\) at 1200 K. Among the effects sized here at equal composition, the largest change in the interdiffusivity comes from whether associates migrate as lasting units: a factor of 3 between the two limits with equal species mobility, at fixed \(D^*\). Before using \(3D^*\) for a real liquid, you need evidence that its atoms do not migrate as lasting pairs. You also need to check that the association model fits its thermodynamic data, that the two tracer diffusivities are nearly equal, and that correlations between the motions of different atoms are small. The numerical output below lists the main values.

## Numbers as computed

```
INPUTS
Formation constant K = 8.0 (no unit)
Overall atomic fraction x = 0.50
Temperature = 1100 K
Association enthalpy = -25.0 kJ/mol AB
Tracer diffusivity = 5.00e-05 cm2/s
Anneal time = 60 s
EQUILIBRIUM AND THERMODYNAMIC FACTOR
AB per mole of atoms n = 0.333333 mol
Species fraction y_A = 0.250000
Species fraction y_B = 0.250000
Species fraction y_AB = 0.500000
Phi, formula = 3.000000
Phi, activity derivative = 3.000000
Phi, minimized Gibbs energy = 3.000000
Activity coefficient of A = 0.5000
Excess Gibbs energy = -6.339 kJ/mol atoms
Mixing enthalpy = -8.333 kJ/mol atoms
Matched regular solution Omega/RT = -2.7726
Matched regular solution Phi = 2.3863
DIFFUSION
D, short-lived associates = 1.500e-04 cm2/s
D, lasting AB, equal mobility = 5.000e-05 cm2/s
D, lasting AB, half mobility = 7.500e-05 cm2/s
2 sqrt(D t), short-lived = 1.897 mm
2 sqrt(D t), lasting, equal mobility = 1.095 mm
SIZES OF NEGLECTED EFFECTS
Trial interaction size = 2.0 kJ/mol
Phi, repulsive interaction = 3.0832
Phi, attractive interaction = 2.9352
Trial A2B formation constant = 8.0 (no unit)
Species fraction y_A2B = 0.0856
Phi with A2B added = 2.8664
At 1000 K: K = 10.515, Phi = 3.3934
At 1200 K: K = 6.370, Phi = 2.7148
At x = 0.10: Phi = 1.2127
At x = 0.30: Phi = 1.9868
At x = 0.40: Phi = 2.6112
At x = 0.45: Phi = 2.8868
```
